What photoelectron analysis reads from an alternating laminate

**Problem**

A film is grown by atomic layer deposition as alternating layers of two oxides, A and B. Each layer has thickness t = 1 nm. There are 20 pairs, so the film is 40 nm thick, and the last layer grown, at the surface, is A. Each oxide has one kind of metal atom, which serves as its marker, and the number of marker atoms per volume is the same in both. Photoelectrons of both markers have the attenuation length L = 2 nm everywhere in the film. They are collected along the surface normal.

The analyst divides each line intensity by the correct sensitivity factor and converts the two results to atomic percent, as one does for a homogeneous film. What share of the marker atoms is assigned to A?

Oxygen is left out of the count. The interfaces are sharp, the surface is flat and clean, the substrate contains neither marker, and the X-rays are not noticeably weakened within the depth from which electrons escape.

**A tempting solution**

The film is twenty attenuation lengths thick, so the analysis sees nothing but laminate. One attenuation length covers 2 nm, which is one layer of A and one layer of B. The sampled region therefore holds equal numbers of both markers. It is true that A has the favoured place at the surface, but that concerns one layer out of forty, and in so thick a film the advantage of a single layer averages out. The analysis assigns 50 percent to A.

**Where it fails**

The true composition is indeed 50 percent, but the argument makes two errors on the way to the reading.

First, it treats the attenuation length as the depth of a box whose contents are all counted equally. The length L is instead the scale of an exponential decay. Within the first 2 nm the A layer is nearer the surface than the B layer, and its electrons escape more easily.

Second, it supposes that the deeper pairs dilute the advantage of the first. They would do so if they gave balanced signals. But in every pair the A layer lies above its B partner by the same distance t, so every pair favours A by the same factor. Adding pairs with the same bias cannot remove the bias.

**The right solution**

Let z be the depth below the surface. An electron that starts at z towards the normal must travel the distance z without being lost from its line. If the probability of loss in a short path dz is dz/L, the surviving fraction P obeys dP/dz = −P/L with P(0) = 1, so

P(z) = exp(−z/L).

Let n_i(z) be the density of marker i. The line intensity is

I_i = K_i ∫₀^∞ n_i(z) exp(−z/L) dz,

where K_i contains the X-ray flux, the photoionization cross section, the analysed area and the response of the analyser. In a homogeneous thick film n_i is constant, the integral of the exponential is L, and I_i = K_i n_i L. The analyst therefore infers the density

N_i = I_i/(K_i L) = (1/L) ∫₀^∞ n_i(z) exp(−z/L) dz,

and reports the share x = N_A/(N_A + N_B). For a homogeneous film this is the true share. For a layered film N_i is an average weighted towards the surface.

Number the layers j = 0, 1, 2, ... from the top, and define

q = exp(−t/L).

Layer j extends from jt to (j+1)t. Its weight is

w_j = (1/L) ∫_{jt}^{(j+1)t} exp(−z/L) dz
= exp(−jt/L) − exp(−(j+1)t/L)
= q^j − q^(j+1)
= (1 − q) q^j.

The even layers are A. With n the common marker density, and with the film taken as infinitely deep for the moment,

N_A = n (1 − q)(1 + q² + q⁴ + ...)
= n (1 − q)/(1 − q²)
= n/(1 + q),

because 1 − q² = (1 − q)(1 + q). Each B layer lies one step below an A layer, which multiplies its weight by q. Hence

N_B = q N_A = n q/(1 + q).

The two add up to n, as they must when every depth holds the same total density. The assigned share is

x = N_A/(N_A + N_B) = 1/(1 + q) = 1/[1 + exp(−t/L)].

For t = 1 nm and L = 2 nm,

q = exp(−0.5) = 0.6065,
x = 1/1.6065 = 0.6225.

**The analysis assigns about 62 percent to the top material**, 12 percentage points above its true share.

The layer weights show how this comes about. The first four layers give 39.35, 23.87, 14.47 and 8.78 percent of the total signal. In the first pair A has 39.35 parts out of 63.22, which is 62.2 percent. In the second pair it has 14.47 out of 23.25, again 62.2 percent. The deeper pairs contribute less signal, but with the same imbalance.

The escape law can also be put to work without any integral. In a random simulation, electrons start at uniformly distributed depths, each receives a free path drawn from an exponential distribution of mean L, and those whose path reaches the surface are counted. The share from A layers came out as 62.04 percent with a standard error of 0.15 points, in agreement with 62.25 percent.

**What "thick" does and does not do**

For a film of N complete pairs both sums stop after N terms. Since

1 + q² + ... + q^(2N−2) = (1 − q^(2N))/(1 − q²),

N_A and N_B acquire the same factor 1 − q^(2N), which cancels in x. Under the stated assumptions a single pair already reads 62.25 percent. Thickness matters when the film ends at the bottom with an unpaired A layer. With 2N + 1 layers, A has N + 1 terms and B has N, so

x = (1 − q^(2N+2)) / [(1 − q^(2N+2)) + q(1 − q^(2N))].

For three layers this is 69.28 percent; for eleven it is 62.35 percent. A thick film makes the lower end unimportant. It leaves the effect of the upper end untouched.

**When the reading approaches the truth**

The excess over one half is

x − 1/2 = [2 − (1 + q)]/[2(1 + q)] = (1 − q)/[2(1 + q)].

Put u = t/L, so that q = exp(−u), and multiply numerator and denominator by exp(u/2). The result is

x − 1/2 = (1/2) tanh(u/2).

With tanh y = y − y³/3 + ..., thin layers give

x = 1/2 + u/4 − u³/48 + ...

The quantity that must be small is the layer thickness relative to the attenuation length. For u = 0.5 the linear term alone gives 62.50 percent, close to the full result. In this regime, halving the thickness of both layers nearly halves the excess. In the opposite limit, t much greater than L, q tends to zero and x tends to 1: the analysis sees the top layer and little else.

**Tilting the sample**

If electrons are collected at an angle θ from the normal, the path from depth z is z/cos θ. The survival probability becomes exp[−z/(L cos θ)], so L is replaced by L cos θ throughout:

x(θ) = 1/[1 + exp(−t/(L cos θ))].

At 60° the effective length is 1 nm and the reading rises to 73.11 percent. The simulation with slanted paths gave 73.09 percent, with a standard error of 0.20 points.

For a homogeneous film both intensities scale with the same L cos θ and the share does not depend on angle. A share that rises with tilt is therefore, in this model, a sign that within the sampled depth A lies on average nearer the surface than B. The outermost layer need not be A: a layer of A just below a thin layer of B can give a rise as well. A rise does not by itself prove a laminate, since a smooth gradient of composition would also change the reading. The test also relies on a clean surface or equal lengths for both lines: a homogeneous film of equal parts, with lengths of 2.2 nm for A and 1.8 nm for B under a contamination layer of 1 nm, reads 52.5 percent A at normal emission and 55.0 percent at 60°.

**The role of the last layer**

If the same laminate is finished with B, the two names exchange places in the derivation and A receives 1 − x = 37.75 percent. The two films have the same composition, yet their readings differ by 24.5 points. Their mean is the true 50 percent, because the marker densities are equal. If the density of marker A is r times that of marker B, the inferred ratios N_A/N_B are r/q with A on top and rq with B on top. The square root of their product is r, so measuring both terminations removes the bias without knowledge of q, provided the layers are equally thick and the other assumptions hold.

Now let the top A layer have a thickness s smaller than t, with all other layers complete. The material below s begins with B. Its total weight is exp(−s/L), and of this the upper material, B, receives the fraction 1/(1 + q) by the result already found. Everything else belongs to A:

x(s) = 1 − exp(−s/L)/(1 + q).

At s = t this returns 1 − q/(1 + q) = 1/(1 + q), and at s = 0 it gives q/(1 + q), the value for B on top. Take 0.1 nm as a rough thickness for one deposition cycle. A top layer one cycle short, s = 0.9 nm, reads 60.31 percent. A change of 0.1 nm in a film of 40 nm has moved the reported composition by almost 2 points.

The reading is 50 percent when exp(−s/L) = (1 + q)/2, that is, at

s = −L ln[(1 + q)/2] = 0.438 nm.

This is less than half a layer. The reason is that the arithmetic mean of 1 and q exceeds their geometric mean √q = exp(−t/2L), so the exponential reaches the required value before s reaches t/2.

**A real case: SrO and TiO₂**

Laminates of SrO and TiO₂ can be deposited as a route to strontium titanate, in which Sr and Ti are present in equal numbers. Let A be SrO and B be TiO₂. The assumption of equal marker density can be examined with rough mass densities of 4.7 g/cm³ for SrO and 3.9 g/cm³ for TiO₂. They give 2.73 × 10²² Sr atoms and 2.94 × 10²² Ti atoms per cm³, a ratio r = 0.929. The value for SrO is somewhat below that of the perfect crystal, about 5.0 g/cm³, which would give r = 0.99. Deposited films are often less dense than crystals, so the ratio used here is an illustration and not a fixed property of the two oxides. The attenuation length of 2 nm is a rough typical value for such oxides under a laboratory X-ray source. Layers of 1 nm correspond to about ten cycles of the rough size used above.

With unequal densities N_A is multiplied by r relative to N_B, so

x = r/(r + q) = 0.929/(0.929 + 0.6065) = 0.605.

The true Sr share is now r/(1 + r) = 48.2 percent, not 50 percent. The excess due to layering is still about 12 points. If q is known, the formula can be inverted: x/(1 − x) = r/q gives r = q x/(1 − x), which recovers the density ratio from the biased reading.

The other assumptions are examined one group at a time below, with equal marker densities restored and all settings not mentioned held at their original values.

*The value of L.* If the common attenuation length is 1.5 nm, the reading is 66.1 percent; if it is 2.5 nm, it is 59.9 percent. An uncertainty of 0.5 nm in L thus moves the result by 2 to 4 points.

*Different lengths for the two lines.* The Sr 3d electrons are less strongly bound than the Ti 2p electrons. They leave with more kinetic energy and, in this energy range, travel farther. Take 2.2 nm for Sr and 1.8 nm for Ti as an illustration. If each line is normalized to its own thick standard, the previous sums apply with separate values q_Sr and q_Ti:

N_Sr/n = 1/(1 + q_Sr),
N_Ti/n = q_Ti/(1 + q_Ti).

The Sr share becomes 62.7 percent. The normalization removes the greater bulk signal of the longer length. What remains is a fall of N_Sr/n from 0.622 to 0.612 and of N_Ti/n from 0.378 to 0.365, and these two changes partly cancel in the share.

*A contamination layer.* A cap of thickness d containing neither marker weakens the lines by exp(−d/L_Sr) and exp(−d/L_Ti), if the lengths in the cap are the same as in the film. With equal lengths the factors cancel in x. With unequal lengths the Sr/Ti ratio is multiplied by

exp[−d(1/L_Sr − 1/L_Ti)].

For d = 1 nm this is 1.106, and the Sr share rises from 62.7 to 65.0 percent. The sign follows from the Ti electrons having the shorter length and losing more in the cap.

*Different lengths in the two materials.* Suppose instead that both lines have length L₁ = 2.2 nm in SrO and L₂ = 1.8 nm in TiO₂, with one common sensitivity per atom. Write q₁ = exp(−t/L₁) and q₂ = exp(−t/L₂). In the first pair the yields are L₁(1 − q₁) for Sr and q₁L₂(1 − q₂) for Ti. Each deeper pair repeats them with the common factor q₁q₂, so their ratio fixes the share:

x = L₁(1 − q₁)/[L₁(1 − q₁) + q₁L₂(1 − q₂)].

This gives 62.27 percent, almost the original value. An expansion shows why. To first order in t/L,

L₁(1 − q₁) ≈ t[1 − t/(2L₁)],
q₁L₂(1 − q₂) ≈ t[1 − t/L₁ − t/(2L₂)],

and the Ti/Sr ratio is 1 − t/(2L₁) − t/(2L₂). To this order only the mean of 1/L₁ and 1/L₂ enters, and that mean is close to 1/(2 nm). At t/L near 0.5 this form is only a guide: it gives 0.495 where the true ratio is 0.606. The logarithm of the ratio expands better. With u₁ = t/L₁ and u₂ = t/L₂ it is −(u₁ + u₂)/2 + (u₂² − u₁²)/24 + ..., here −0.505 + 0.004 = −0.501. The second term happens to offset the small excess of the mean over 1/(2 nm); with the two lengths exchanged it adds to it, and the share is 62.46 percent. The smallness of the effect also depends on the common sensitivity per atom. If each line is instead normalized to a thick standard of its own pure oxide, the yields are divided by L₁ and L₂, and the share becomes (1 − q₁)/[(1 − q₁) + q₁(1 − q₂)], about 57 percent.

*Mixing at the interfaces.* Let c(z, τ) be the Sr share of the marker atoms after diffusion for a time τ, with constant diffusivity D:

∂c/∂τ = D ∂²c/∂z².

No atoms leave through the surface, so ∂c/∂z = 0 at z = 0. The total marker density stays uniform, and the reading is

x(τ) = (1/L) ∫₀^∞ c exp(−z/L) dz.

Differentiate with respect to τ, insert the diffusion equation and integrate by parts. The first boundary term vanishes because the slope is zero at the surface and the exponential is zero at great depth:

dx/dτ = (D/L²) ∫₀^∞ (∂c/∂z) exp(−z/L) dz.

A second integration by parts gives −c(0, τ) from the boundary and +x from the remaining integral:

dx/dτ = (D/L²)[x − c(0, τ)].

As long as the surface is still nearly pure SrO, c(0, τ) = 1. Then 1 − x grows exponentially, with the relative rate D/L². With the diffusion width σ defined by σ² = 2Dτ and x₀ the reading for sharp interfaces,

1 − x = (1 − x₀) exp[σ²/(2L²)].

For σ = 0.3 nm the exponent is 0.09/8 = 0.01125, and the reading falls only to 61.8 percent. Direct depth integration of the diffused profile gives the same value. The formula fails when Ti reaches the surface in quantity: it holds to about σ = 0.5 nm and is almost 2 points too low at σ = 1 nm. After complete mixing c is 1/2 at every depth, and the reading is 50 percent, but this limit is approached slowly. At σ = 1 nm the layering inside the film has almost vanished, yet the diffused profile still reads 59.0 percent; it reads 56.6 percent at σ = 2 nm and 51.9 percent at σ = 10 nm. The surplus of Sr at the top must spread over a depth much greater than L before the bias disappears.

*Finite acceptance angle.* An analyser collects a cone of directions around the normal. Every slanted direction has a shorter effective length L cos θ and hence a larger Sr share. Averaged over a cone of half-angle 20° with uniform acceptance, the share is 62.6 percent, an increase of 0.4 points.

For these chosen variations, the uncertainty of L, the combination of unequal lengths with a cap, and the choice of standards when the two materials attenuate differently matter most. Real films can depart further. SrO reacts with water and carbon dioxide from air, which changes the thickness and marker density of the top layer, and heating that forms strontium titanate removes the laminate altogether. If the titanate is then uniform over the whole sampled depth and its surface favours neither element, the reading falls from 62 to 50 percent; loss of the layering alone does not ensure this. A (001) crystal surface that ends everywhere on an SrO plane would keep an excess of 2 to 3 points, by the formula for x with a plane spacing of about 0.2 nm in place of t. Elastic scattering has been included only through an effective L; its departure from a simple exponential has not been computed. The figure of 62 percent should therefore be read as the result of the stated model, with an uncertainty of several points for an actual film.

**A consequence for the deposition recipe**

Suppose a grower takes the 62 percent at face value and thins all SrO layers until the analysis reads 50 percent. Let the SrO layers have thickness a and the TiO₂ layers thickness b. A pair has the weight 1 − exp[−(a+b)/L], of which the upper SrO layer supplies 1 − exp(−a/L). Every deeper pair repeats this division, so

x = [1 − exp(−a/L)]/{1 − exp[−(a+b)/L]}.

At a = b the reading exceeds one half, and as a tends to zero it tends to zero. It therefore passes through one half at some a smaller than b. With equal marker densities, the film that reads 50 percent is then deficient in Sr. For a laminate with SrO on top, the reading should be compared with the value calculated for the intended layer sequence, not with the intended mean composition.

Computed results

```
Layer thickness t: 1.00 nm
Attenuation length L: 2.00 nm
Film thickness: 40 nm
Number of layer pairs: 20
q = exp(-t/L): 0.6065 (no unit)
Signal share of layer 1 from top: 39.35 %
Signal share of layer 2 from top: 23.87 %
Signal share of layer 3 from top: 14.47 %
Signal share of layer 4 from top: 8.78 %
Assigned Sr share, formula: 62.25 %
Assigned Sr share, depth integration: 62.25 %
Excess over true 50 %: 12.25 points
Linear estimate 1/2 + t/(4L): 62.50 %
Simulated share, normal emission: 62.04 %
  its standard error: 0.15 points
Formula share, 60 deg from normal: 73.11 %
Simulated share, 60 deg from normal: 73.09 %
  its standard error: 0.20 points
Sr share with TiO2 on top: 37.75 %
Sr share, film of 3 layers: 69.28 %
Sr share, film of 11 layers: 62.35 %
Thickness of one cycle (rough): 0.10 nm
Sr share, top layer one cycle short: 60.31 %
Top thickness that reads 50 %: 0.438 nm
Rough mass density SrO: 4.7 g/cm3
Rough mass density TiO2: 3.9 g/cm3
Sr density in SrO: 2.73 1e22/cm3
Ti density in TiO2: 2.94 1e22/cm3
Density ratio Sr/Ti: 0.929 (no unit)
Sr share with these densities: 60.50 %
True Sr share with these densities: 48.16 %
Line attenuation length Sr: 2.2 nm
Line attenuation length Ti: 1.8 nm
Sr share, unequal line lengths: 62.66 %
Contamination cap thickness: 1.0 nm
Cap factor on Sr/Ti ratio: 1.106 (no unit)
Sr share, unequal lines and cap: 64.99 %
Length in SrO, both lines: 2.2 nm
Length in TiO2, both lines: 1.8 nm
Sr share, unequal material lengths: 62.27 %
Interface mixing width sigma: 0.3 nm
Sr share, mixed interfaces: 61.82 %
Acceptance cone half-angle: 20 deg
Sr share, averaged over cone: 62.61 %
Sr share for L = 1.5 nm: 66.08 %
Sr share for L = 2.5 nm: 59.87 %
```
